# Direct and indirect relativistic shifts of valence p3/2 orbitals: a numerical check

```python
"""Relativistic change of the valence p3/2 level of group 13-18 atoms.

Result under test: the change from the nonrelativistic p level to the Dirac
p3/2 level is a sum of a scalar direct part (negative), a spin-orbit part
(positive) and an indirect part (positive), which cancel in part.
Symbols: r radius, V potential, P and Q large and small radial functions,
kappa = l for j = l-1/2 and -(l+1) for j = l+1/2, c speed of light.
Hartree atomic units. Kohn-Sham LDA, point nucleus, spherical atoms.
kind = None: Schroedinger; kind = 0: spin-free Dirac; otherwise kappa.
"""
import numpy as np
from scipy import constants
from scipy.interpolate import BSpline
from scipy.linalg import eigh, cholesky, solve_triangular
from pyscf import gto, dft

c = 1.0 / constants.fine_structure
R_MAX = 40.0
DEGREE = 7

# B-splines on a geometric mesh, with Gauss points in every interval
breaks = np.concatenate([[0.0], np.geomspace(1e-5, R_MAX, 56)])
knots = np.concatenate([[0.0] * DEGREE, breaks, [R_MAX] * DEGREE])
gx, gw = np.polynomial.legendre.leggauss(10)
half = 0.5 * np.diff(breaks)
middle = 0.5 * (breaks[1:] + breaks[:-1])
r = (middle[:, None] + half[:, None] * gx).ravel()
w = (half[:, None] * gw).ravel()
splines = BSpline(knots, np.eye(len(knots) - DEGREE - 1), DEGREE)
all_b, all_d = splines(r), splines.derivative()(r)


def weighted(f, g, weight):
    return f.T @ (weight[:, None] * g)


def make_basis(l):
    # l > 0 functions start as r^2, which keeps all nuclear integrals finite
    first = 1 if l == 0 else 2
    b, d = all_b[:, first:-1], all_d[:, first:-1]
    norm = np.sqrt(w @ b**2)
    b, d = b / norm, d / norm
    q = b / r[:, None]
    S = weighted(b, b, w)
    T = 0.5 * (weighted(d, d, w) + l * (l + 1) * weighted(q, q, w))
    return b, d, q, S, T


basis = [make_basis(l) for l in range(4)]
metric_cache = {}


def dirac_metric(l, light):
    if (l, light) not in metric_cache:
        S, T = basis[l][3:]
        one = np.eye(len(S))
        L = cholesky(S, lower=True)
        M = cholesky(T / (2 * light**2), lower=True)
        X1 = solve_triangular(L, one, lower=True).T
        X2 = solve_triangular(M, one, lower=True).T
        coupling = 2 * light**2 * solve_triangular(L, M, lower=True)
        metric_cache[l, light] = X1, X2, coupling
    return metric_cache[l, light]


def orbitals(l, V, kind, count, light=c):
    """Lowest count levels: energies, radial densities, P and dP/dr."""
    b, d, q, S, T = basis[l]
    n = len(S)
    Vm = weighted(b, b, w * V)
    if kind is None:
        # inverse spectrum: avoids rounding noise of the huge kinetic energies
        shift = 0.6 * (V[0] * r[0])**2
        mu, x = eigh(S, T + Vm + shift * S,
                     subset_by_index=[n - count, n - 1])
        mu, x = mu[::-1], x[:, ::-1]
        x = x / np.sqrt(mu)
        P = b @ x
        return 1 / mu - shift, P**2, P, d @ x
    X1, X2, coupling = dirac_metric(l, light)
    if kind == 0:
        g = d - q
        W = weighted(g, g, w * V) + l * (l + 1) * weighted(q, q, w * V)
    else:
        g = d + kind * q
        W = weighted(g, g, w * V)
    lower = X2.T @ W @ X2 / (4 * light**2) - 2 * light**2 * np.eye(n)
    H = np.block([[X1.T @ Vm @ X1, coupling], [coupling.T, lower]])
    e, z = eigh(0.5 * (H + H.T), subset_by_index=[n, n + count - 1])
    x, y = X1 @ z[:n], X2 @ z[n:]
    P = b @ x
    small = (g @ y)**2
    if kind == 0:
        small = small + l * (l + 1) * (q @ y)**2
    return e, P**2 + small / (4 * light**2), P, d @ x


def hartree(D):
    """Coulomb potential of the radial density D from Poisson's equation."""
    b, T = basis[0][0], basis[0][4]
    u = np.linalg.solve(2 * T, b.T @ (w * D / r))
    return (w @ D) / R_MAX + (b @ u) / r


def shell_densities(V, occupation, relativistic):
    result = []
    for l, occ in enumerate(occupation):
        occ = np.array(occ, float)
        if not relativistic:
            result.append(orbitals(l, V, None, len(occ))[1] @ occ)
            continue
        D = orbitals(l, V, -l - 1, len(occ))[1] @ occ * (l + 1) / (2 * l + 1)
        if l > 0:
            D = D + orbitals(l, V, l, len(occ))[1] @ occ * l / (2 * l + 1)
        result.append(D)
    return result


def self_consistent(Z, occupation, relativistic, start=None):
    """Anderson-mixed Kohn-Sham loop for U = r V."""
    if start is None:
        x = r * Z**(1 / 3) / 0.885
        U = -1 - (Z - 1) / (1 + 0.6 * x)**2
    else:
        U = start * r
    inputs, residuals = [], []
    for _ in range(100):
        parts = shell_densities(U / r, occupation, relativistic)
        D = sum(parts)
        rho = D / (4 * np.pi * r**2)
        vxc = dft.libxc.eval_xc('lda,vwn', rho, spin=0, deriv=1)[1][0]
        F = -Z + r * (hartree(D) + np.ravel(vxc)) - U
        if np.max(np.abs(F)) < 1e-6:
            return U / r, parts
        inputs, residuals = (inputs + [U])[-7:], (residuals + [F])[-7:]
        step = 0.3 * F
        if len(inputs) > 1:
            dU = np.diff(np.array(inputs), axis=0).T
            dF = np.diff(np.array(residuals), axis=0).T
            gamma = np.linalg.lstsq(dF, F, rcond=1e-9)[0]
            step = step - (dU + 0.3 * dF) @ gamma
        U = U + step
    raise AssertionError('self-consistency not reached')


def valence_p(V, kind, count):
    e, dens = orbitals(1, V, kind, count)[:2]
    return np.array([e[-1], w @ (r * dens[:, -1])])


def analyse(Z, occupation):
    """Each entry holds (energy, mean radius) of the valence p level."""
    VN, partsN = self_consistent(Z, occupation, False)
    VR, partsR = self_consistent(Z, occupation, True, VN)
    n = len(occupation[1])
    a = dict(VN=VN, VR=VR, partsN=partsN, partsR=partsR, n=n)
    for name, kind in (('N', None), ('S', 0), ('D1', 1), ('D3', -2)):
        a[name + '_VN'] = valence_p(VN, kind, n)
        a[name + '_VR'] = valence_p(VR, kind, n)
    a['scalar'] = a['S_VN'] - a['N_VN']
    a['so'] = a['D3_VN'] - a['S_VN']
    a['indirect'] = a['D3_VR'] - a['D3_VN']
    a['net'] = a['D3_VR'] - a['N_VN']
    a['net1'] = a['D1_VR'] - a['N_VN']
    return a


# Test: Dirac levels of a bare Coulomb field against the Sommerfeld formula.
# The p1/2 tolerance allows for the noninteger power of r at the nucleus.
for kappa, tolerance in ((1, 1e-4), (-2, 1e-6)):
    found = orbitals(1, -86.0 / r, kappa, 1)[0][0]
    g = np.sqrt(kappa**2 - (86 / c)**2)
    expected = c**2 * (1 / np.sqrt(1 + (86 / c / (2 - abs(kappa) + g))**2) - 1)
    assert abs(found / expected - 1) < tolerance

# Test: the self-consistent solver against a Gaussian-basis neon atom.
# The tolerance allows for the finite Gaussian basis.
V_ne, _ = self_consistent(10, [[2, 2], [6]], False)
ne_spline = valence_p(V_ne, None, 1)[0]
mol = gto.M(atom='Ne 0 0 0', basis='aug-cc-pvqz', verbose=0)
mf = dft.RKS(mol)
mf.xc = 'lda,vwn'
mf.kernel()
ne_gauss = mf.mo_energy[4]
assert abs(ne_spline - ne_gauss) < 3e-3

atoms = {}
for k, name in enumerate(['In', 'Sn', 'Sb', 'Te', 'I', 'Xe']):
    atoms[name] = analyse(49 + k, [[2] * 5, [6] * 3 + [k + 1], [10] * 2])
atoms['Tl'] = analyse(81, [[2] * 6, [6] * 4 + [1], [10] * 3, [14]])
atoms['Rn'] = analyse(86, [[2] * 6, [6] * 5, [10] * 3, [14]])

# Tests of the signs and of the partial cancellation, in every atom
for a in atoms.values():
    assert a['scalar'][0] < 0 < a['so'][0]
    assert a['D3_VN'][0] < a['N_VN'][0] and a['D1_VN'][0] < a['N_VN'][0]
    assert a['D3_VR'][0] < a['N_VR'][0]
    assert a['indirect'][0] > 0 and a['N_VR'][0] > a['N_VN'][0]
    largest = max(abs(a[t][0]) for t in ('scalar', 'so', 'indirect'))
    assert abs(a['net'][0]) < largest
    assert abs(a['net'][1] / a['N_VN'][1]) < 0.10

rn = atoms['Rn']
assert rn['scalar'][1] < 0 < rn['so'][1] and rn['indirect'][1] > 0
assert abs(rn['net'][1]) < max(abs(rn[t][1])
                               for t in ('scalar', 'so', 'indirect'))
assert abs(rn['net'][0]) < abs(rn['net1'][0])
assert abs(rn['net'][1]) < abs(rn['net1'][1])

# Test: leading-order integrals against diagonalization with c ten times
# larger; the tolerance allows for the remaining higher orders in 1/c^2.
VN, n = rn['VN'], rn['n']
e, dens, P, dP = orbitals(1, VN, None, n)
e0, P, dP = e[-1], P[:, -1], dP[:, -1]
leading = {}
for kind in (0, 1, -2):
    if kind == 0:
        square = (dP - P / r)**2 + 2 * (P / r)**2
    else:
        square = (dP + kind * P / r)**2
    leading[kind] = w @ ((VN - e0) * square) / (4 * c**2)
    limit = 100 * (orbitals(1, VN, kind, n, 10 * c)[0][-1] - e0)
    assert abs(limit / leading[kind] - 1) < 0.03

# Test: spin-orbit integral with the force V', by differences of V on the mesh;
# the tolerance allows for the finite-difference derivative.
force = np.gradient(r * VN, r) / r - VN / r
so_integral = w @ (force * P**2 / r) / (4 * c**2)
assert abs(so_integral / (leading[-2] - leading[0]) - 1) < 0.02

# Test: indirect shift as the mean change of the potential felt by 6p;
# averaging over both end-point orbitals leaves only a third-order error.
dens_R = orbitals(1, rn['VR'], None, n)[1][:, -1]
mean_density = 0.5 * (dens[:, -1] + dens_R)
screening = [w @ (mean_density * hartree(new - old))
             for new, old in zip(rn['partsR'], rn['partsN'])]
potential_total = w @ (mean_density * (rn['VR'] - VN))
xc_part = potential_total - sum(screening)
indirect_N = rn['N_VR'][0] - rn['N_VN'][0]
assert abs(potential_total / indirect_N - 1) < 0.05
assert screening[0] > 0

print(f"speed of light c = {c:.4f} a.u.")
print(f"Ne 2p check: spline {ne_spline:.5f}, Gaussian {ne_gauss:.5f} hartree")
print("Rn 6p level: energy (hartree), mean radius (bohr)")
for label, key in (("nonrel. in V_N", 'N_VN'), ("spin-free in V_N", 'S_VN'),
                   ("p3/2 in V_N", 'D3_VN'), ("p1/2 in V_N", 'D1_VN'),
                   ("nonrel. in V_R", 'N_VR'), ("spin-free in V_R", 'S_VR'),
                   ("p3/2 in V_R", 'D3_VR'), ("p1/2 in V_R", 'D1_VR')):
    print(f"  {label:17s} {rn[key][0]:9.5f} {rn[key][1]:8.4f}")
print("Rn 6p3/2 changes: energy (hartree), mean radius (bohr)")
for label, key in (("scalar direct", 'scalar'), ("spin-orbit", 'so'),
                   ("indirect", 'indirect'), ("net p3/2", 'net'),
                   ("net p1/2", 'net1')):
    print(f"  {label:17s} {rn[key][0]:+9.5f} {rn[key][1]:+8.4f}")
hartree_ev = constants.physical_constants['Hartree energy in eV'][0]
print(f"Rn net p3/2 energy change = {rn['net'][0] * hartree_ev:+.3f} eV")
for label, key in (("p3/2", 'net'), ("p1/2", 'net1')):
    de = 100 * rn[key][0] / abs(rn['N_VN'][0])
    dr = 100 * rn[key][1] / rn['N_VN'][1]
    print(f"Rn net {label}: energy {de:+.2f} %, radius {dr:+.2f} %")
other = rn['D3_VR'] - rn['N_VR']
print("Other order, Rn p3/2 (hartree):")
print(f"  indirect first {indirect_N:+.5f}, then direct {other[0]:+.5f}")
print("Leading-order direct shifts, Rn 6p in V_N (hartree):")
print(f"  spin-free {leading[0]:+.5f}")
print(f"  p1/2 {leading[1]:+.5f}, p3/2 {leading[-2]:+.5f}")
print(f"  p3/2 spin-orbit integral with V' {so_integral:+.5f}")
print("Source of the nonrel.-kinematics indirect shift, Rn (hartree):")
for letter, value in zip("spdf", screening):
    print(f"  Coulomb, changed {letter} shells {value:+.5f}")
print(f"  exchange-correlation {xc_part:+.5f}")
print(f"  sum {potential_total:+.5f}, eigenvalue change {indirect_N:+.5f}")
print("Valence p3/2: e_N, scalar, spin-orbit, indirect, net (mhartree);")
print("  last column: net radius change (%)")
for name, a in atoms.items():
    values = [1000 * a['N_VN'][0]] + [1000 * a[t][0] for t in
                                      ('scalar', 'so', 'indirect', 'net')]
    change = 100 * a['net'][1] / a['N_VN'][1]
    print(f"  {name:2s}" + "".join(f"{v:9.2f}" for v in values)
          + f"{change:8.2f}")
print("success")
```

It prints:

```
speed of light c = 137.0360 a.u.
Ne 2p check: spline -0.49803, Gaussian -0.49830 hartree
Rn 6p level: energy (hartree), mean radius (bohr)
  nonrel. in V_N     -0.29318   2.5279
  spin-free in V_N   -0.40032   2.2594
  p3/2 in V_N        -0.35470   2.3604
  p1/2 in V_N        -0.52102   2.0530
  nonrel. in V_R     -0.20817   2.7935
  spin-free in V_R   -0.29161   2.4733
  p3/2 in V_R        -0.25558   2.5942
  p1/2 in V_R        -0.38871   2.2280
Rn 6p3/2 changes: energy (hartree), mean radius (bohr)
  scalar direct      -0.10714  -0.2685
  spin-orbit         +0.04561  +0.1010
  indirect           +0.09913  +0.2339
  net p3/2           +0.03760  +0.0664
  net p1/2           -0.09553  -0.2998
Rn net p3/2 energy change = +1.023 eV
Rn net p3/2: energy +12.83 %, radius +2.63 %
Rn net p1/2: energy -32.58 %, radius -11.86 %
Other order, Rn p3/2 (hartree):
  indirect first +0.08501, then direct -0.04741
Leading-order direct shifts, Rn 6p in V_N (hartree):
  spin-free -0.08764
  p1/2 -0.15358, p3/2 -0.05468
  p3/2 spin-orbit integral with V' +0.03297
Source of the nonrel.-kinematics indirect shift, Rn (hartree):
  Coulomb, changed s shells +0.04562
  Coulomb, changed p shells +0.04508
  Coulomb, changed d shells -0.00464
  Coulomb, changed f shells -0.00493
  exchange-correlation +0.00386
  sum +0.08499, eigenvalue change +0.08501
Valence p3/2: e_N, scalar, spin-orbit, indirect, net (mhartree);
  last column: net radius change (%)
  In  -101.78    -9.38     3.99    11.65     6.26    1.36
  Sn  -144.45   -13.74     5.82    15.55     7.63    1.16
  Sb  -185.62   -18.72     7.91    20.16     9.35    1.08
  Te  -226.59   -24.34    10.26    25.42    11.33    1.04
  I   -267.90   -30.67    12.89    31.33    13.56    1.03
  Xe  -309.84   -37.74    15.84    37.92    16.02    1.02
  Tl  -101.51   -32.41    13.95    35.39    16.93    3.83
  Rn  -293.18  -107.14    45.61    99.13    37.60    2.63
success
```
